# Finding the temperature of constant top width in faceted selective epitaxy

## Problem

A long stripe of silicon grows through an opening in an SiO2 mask. Its cross-section is a trapezoid: a flat (001) top, and on each side a {111} facet that leans inward as it rises. The angle between the outward normal of a side facet and that of the top is $\theta=54.7^\circ$.

Each facet advances at a thermally activated rate. The side facets have ten times the top facet's rate prefactor, but their barrier is higher by $0.2$ eV. At what temperature does the width of the top stay constant during growth? Does the top widen or narrow when the stripe is grown hotter than that?

## A tempting solution

Let $R_t$ and $R_s$ be the growth rates of the top and of a side facet, each measured along the facet's own normal. With $A$ and $E$ the prefactor and barrier of the top, $r=10$ and $\Delta=0.2$ eV,

$$R_t=A\,e^{-E/kT},\qquad R_s=rA\,e^{-(E+\Delta)/kT}.$$

The two kinds of facet compete. If the sides are faster, the crystal spreads and the top becomes wider. If the top is faster, the crystal shoots upward and the top becomes narrower. The width should therefore be constant when neither wins, $R_s=R_t$. Then $A$ and $E$ cancel:

$$r\,e^{-\Delta/kT}=1\quad\Longrightarrow\quad T=\frac{\Delta}{k\ln r}=\frac{0.2\ \text{eV}}{(8.617\times10^{-5}\ \text{eV/K})(2.3026)}\approx1008\ \text{K}.$$

## Where it fails

The Arrhenius algebra is sound. The fault is the condition $R_s=R_t$, which compares two speeds that point in different directions. The top width is set by the positions of the two upper edges, where the top meets the sides, so the question is how an edge moves sideways.

Suppose the two rates really are equal. In equal times both planes then move the same distance along their normals, and their line of intersection travels along the bisector of the two normals. The top normal points straight up and the right-hand side normal points up and to the right, so the bisector also leans to the right. The right edge moves outward, the left edge does the same by symmetry, and the top widens. Equal rates do not give a constant width. The side facet has to be slower than the top, and the geometry says by how much.

## The right solution

### Motion of the edge

Take $x$ across the stripe, measured from its centre, and $z$ upward from the mask surface. At $t=0$ the crystal just fills the opening of width $w_0$ and is level with the mask. Assume for now that

- each rate is uniform over its facet and constant in time;
- the top and the two sides are the only facets;
- no material passes from one facet to another;
- the side facets spread freely over the flat mask.

The top plane rises at $R_t$, so it lies at

$$z=R_t t .$$

The right-hand side facet has the outward unit normal $(\sin\theta,\cos\theta)$. A plane with this normal obeys $x\sin\theta+z\cos\theta=d$, where $d$ is its distance from the origin along the normal. At $t=0$ it passes through the edge of the opening, $(w_0/2,\,0)$, which gives $d=(w_0/2)\sin\theta$. Growth increases $d$ at the rate $R_s$, because $R_s$ is measured along the normal. Hence

$$x\sin\theta+z\cos\theta=\frac{w_0}{2}\sin\theta+R_s t .$$

The edge lies on both planes. Insert $z=R_t t$ and solve for $x$:

$$x_{\rm edge}=\frac{w_0}{2}+\frac{R_s-R_t\cos\theta}{\sin\theta}\,t .$$

The left edge is the mirror image, so the top width is $w=2x_{\rm edge}$ and

$$\frac{dw}{dt}=\frac{2\,(R_s-R_t\cos\theta)}{\sin\theta}. \tag{1}$$

The two terms have separate meanings. Growth of the side facet pushes the edge outward. Growth of the top carries the edge up along a plane that leans inward, and so pulls it toward the centre. The width is constant when the two cancel:

$$R_s=R_t\cos\theta. \tag{2}$$

The same condition follows from vertical speeds. At fixed $x$, the equation of the side plane gives $\cos\theta\,dz/dt=R_s$, so the side surface rises at $R_s/\cos\theta$. Condition (2) says that this equals $R_t$. Top and sides then rise together, and the edge between them moves straight up.

### A check by counting material

Equation (1) can be obtained without following the edge. Let $h=R_t t$ be the height of the stripe. Each side recedes by $h\cot\theta$ between base and top, so the base width is $w+2h\cot\theta$. The cross-sectional area is the height times the mean of the two widths:

$$S=h\,(w+h\cot\theta).$$

Differentiate, using $dh/dt=R_t$:

$$\frac{dS}{dt}=R_t w+h\frac{dw}{dt}+2hR_t\cot\theta .$$

This must equal the area deposited per unit time. The top has length $w$ and contributes $R_t w$. Each side has length $h/\sin\theta$, and the two together contribute $2R_s h/\sin\theta$. Equate the two expressions and cancel $R_t w$:

$$h\frac{dw}{dt}+2hR_t\cot\theta=\frac{2R_s h}{\sin\theta}.$$

Division by $h$ and use of $\cot\theta=\cos\theta/\sin\theta$ give equation (1) again.

### The temperature

Define the rate ratio

$$\rho(T)=\frac{R_s}{R_t}=r\,e^{-\Delta/kT}.$$

The top's own prefactor and barrier have cancelled. Condition (2) is $\rho=\cos\theta$, or $e^{\Delta/kT}=r/\cos\theta$. Taking the logarithm gives

$$T^*=\frac{\Delta}{k\ln(r/\cos\theta)}. \tag{3}$$

For a cubic crystal the angle between (111) and (001) has $\cos\theta=1/\sqrt3=0.57735$, so $\theta=54.7356^\circ$. Then $\ln(10/0.57735)=2.8519$ and

$$T^*=\frac{0.2\ \text{eV}}{(8.617\times10^{-5}\ \text{eV/K})(2.8519)}=814\ \text{K}\quad(541\ ^\circ\text{C}).$$

Using the rounded angle $54.7^\circ$ raises this by about $0.25$ K.

For the second question, differentiate the ratio:

$$\frac{d\rho}{dT}=\frac{\Delta}{kT^2}\,\rho>0 .$$

The ratio climbs steadily from zero at low temperature toward $r=10$, so it passes $\cos\theta$ once. Above $T^*$ the side facets are too fast for balance and **the top widens**; below $T^*$ **it narrows**. The facet with the higher barrier gains more from heating.

### Limits of the formula

For a side facet nearly parallel to the top, $\theta\to0$ and $\cos\theta\to1$. Equation (3) then returns $\Delta/(k\ln r)$, the $1008$ K of the tempting solution. That solution treats the two normals as if they were parallel.

For upright side walls, $\theta\to90^\circ$, the logarithm grows without limit and $T^*\to0$. Growth of the top no longer pulls the edge inward, so any growth of the walls widens the top.

With $\Delta>0$, a balance also requires $r>\cos\theta$. If the side prefactor were smaller than $\cos\theta$ times that of the top, $\rho$ would stay below $\cos\theta$ and the top would narrow at every temperature.

## A 200 nm stripe

Let the opening be $w_0=200$ nm and let the stripe grow to $h=60$ nm. For the top facet take $E=2.0$ eV and $A=5\times10^{12}$ nm/min. These round values set how long growth takes, but not $T^*$.

At balance $kT^*=0.07013$ eV. The rates are $R_t=2.058$ nm/min and $R_s=0.57735\times2.058=1.188$ nm/min. Growth takes $60/2.058=29.2$ min, and the top is still $200$ nm wide at the end.

The side facets have not stood still. Setting $z=0$ in the equation of the side plane shows that the base moves outward by $R_s t/\sin\theta$ on each side. At balance $R_s=R_t\cos\theta$, so this is $h\cot\theta=60\times0.70711=42.4$ nm, and the base ends up $284.9$ nm wide. Two such stripes separated by less than about $85$ nm of mask would meet before reaching this height. Both figures assume that the {111} facet reaches down to the mask. An upright {110} wall growing more slowly than the base edge, $R_s/\sin\theta=0.707\,R_t$ at balance, would cut that edge off and give a narrower base, while leaving the top width unchanged.

Away from balance it is convenient to use the height as the clock. Dividing equation (1) by $dh/dt=R_t$ and integrating from $h=0$ at constant temperature gives

$$w=w_0+\frac{2h\,(\rho-\cos\theta)}{\sin\theta}. \tag{4}$$

For the same final height of $60$ nm:

| $T$ (K) | $R_t$ (nm/min) | $\rho$ | top width (nm) |
|---|---|---|---|
| 774 | 0.475 | 0.499 | 188.4 |
| 794 | 1.010 | 0.538 | 194.2 |
| 814 | 2.071 | 0.578 | 200.1 |
| 834 | 4.104 | 0.619 | 206.1 |
| 854 | 7.874 | 0.660 | 212.2 |

In the first row, for example, $2\times60\times(0.4986-0.57735)/0.8165=-11.6$ nm. The growth times differ widely, from about $126$ min at $774$ K to less than $8$ min at $854$ K, because the height is held fixed.

### How near is near?

The slope of equation (4) with temperature shows how much accuracy a constant width demands. Use the derivative of $\rho$ found above, and set $\rho=\cos\theta$ at balance:

$$\frac{1}{h}\frac{dw}{dT}\bigg|_{T^*}=\frac{2}{\sin\theta}\,\frac{\Delta\cos\theta}{kT^{*2}}=\frac{2\Delta\cot\theta}{kT^{*2}}=0.00496\ \text{K}^{-1}.$$

At a height of $60$ nm this is $0.30$ nm per kelvin. An error of $10$ K changes the top width by $3$ nm, or $1.5$ per cent of the opening.

The full formula gives $+2.99$ nm for $10$ K too hot and $-2.96$ nm for $10$ K too cold. The small asymmetry comes from the curvature of the rate ratio. Differentiating $\rho\Delta/(kT^2)$ once more gives

$$\frac{d^2\rho}{dT^2}=\frac{\rho\Delta}{kT^3}\left(\frac{\Delta}{kT}-2\right).$$

At balance $\Delta/kT^*=2.85$, which exceeds 2, so the curve bends upward and heating has slightly more effect than cooling.

### When the top closes

Below $T^*$ the top shrinks until the two side facets meet in a ridge. Setting $w=0$ in equation (4) gives the height at which this happens:

$$h_{\rm close}=\frac{w_0\sin\theta}{2(\cos\theta-\rho)} .$$

At $774$ K this is $1037$ nm, which would take $36.4$ h at the rate of $0.475$ nm/min. A $60$ nm film grown $40$ K too cold is therefore far from closing.

The smallest closing height belongs to $\rho\to0$, where the side facets do not advance at all. It is $\tfrac12w_0\tan\theta$, about $141$ nm for this opening. The side planes then stay anchored at the edges of the opening, and the top fills the triangle beneath them.

## What can spoil the balance

### A third facet

The derivation allowed two kinds of facet. Consider another plane whose normal is tilted by $\varphi$ from the vertical, with $0<\varphi<\theta$, and let it touch the crystal at the right upper edge. At balance the edge moves with velocity $(0,R_t)$. Along the normal $(\sin\varphi,\cos\varphi)$ of the new plane, the edge advances at $R_t\cos\varphi$. If the plane's own rate $R_\varphi$ is larger than this, the plane runs ahead of the edge and leaves no trace on the crystal. If it is smaller, the plane lags behind and cuts the edge off. The new facet stays absent when

$$R_\varphi>R_t\cos\varphi .$$

For {113}, $\varphi=25.24^\circ$ and the limit is $0.9045\,R_t$. Suppose the {113} rate is instead $0.85\,R_t$. The top now ends at a {113} facet, and the derivation of equation (1) applies with $\varphi$ and $R_\varphi$ in place of $\theta$ and $R_s$. After $60$ nm of growth,

$$w=200+\frac{2\times60\times(0.85-0.9045)}{0.4264}=184.7\ \text{nm}.$$

The top has lost about $15$ nm at the temperature that was meant to keep it constant. This is as much as a temperature error of roughly $50$ K would cause.

The facet condition was tested by a finite-difference calculation of the moving surface. It started from a ridge with a $200$ nm top and long {111} sides, and orientations between neighbouring facets were given a vertical growth rate above the straight line that joins the rates of those two facets when plotted against surface slope, so that these orientations do not appear at the edges. With the {113} rate at $0.95\,R_t$ the top stayed at $200.0$ nm after $60$ nm of growth. With $0.85\,R_t$ it shrank to $184.8$ nm. The numerical width is good to about $1.2$ nm.

### Migration between facets

Atoms that land on a side facet may cross the edge and be built into the top. Let a fraction $f$ of the side deposit do so, and let it spread evenly over the top. The side rate drops to $(1-f)R_s$. The two sides have total length $2h/\sin\theta$, so the top gains an extra rate equal to the transferred area per unit time divided by $w$:

$$\frac{dh}{dt}=R_t+\frac{2fR_s h}{w\sin\theta},\qquad
\frac{dw}{dt}=\frac{2}{\sin\theta}\left[(1-f)R_s-\frac{dh}{dt}\cos\theta\right].$$

Both changes narrow the top. For $f=0.05$ at $T^*$, numerical integration to $60$ nm gives a width of $194.9$ nm, a loss of $5.1$ nm. The slower sides alone would account for $2fh\cot\theta=4.2$ nm, and the faster top supplies the rest.

### Uncertain rate parameters

Equation (3) is proportional to $\Delta$. Raising $\Delta$ by $0.01$ eV, or 5 per cent, raises $T^*$ by 5 per cent, which is $41$ K. Raising the prefactor ratio by 10 per cent lowers $T^*$ by $26$ K.

The barrier matters for the width as well. If the true difference were $0.21$ eV and growth were still run at $814$ K, $\rho$ would fall by the factor $e^{-0.01/0.07013}=0.867$, from $0.577$ to $0.501$. Equation (4) then gives a top about $11$ nm narrower than intended.

## Comparison with real silicon growth

A barrier near $2$ eV and a rate of a few nanometres per minute are roughly typical of low-temperature silicon deposition limited by surface reactions. A temperature of $814$ K is low for selective silicon growth from chlorinated gases, which is commonly run a few hundred kelvin hotter. The values $r=10$ and $\Delta=0.2$ eV belong to the exercise and are not measured silicon data, so $814$ K is not a recommended process temperature. Real rates also depend on the gas mixture and pressure, and an etching gas such as HCl makes the net rate a difference of two processes, which need not follow a single Arrhenius law. Condition (2) still holds for the net rates under the geometric assumptions above, but equation (3) may not. Real silicon stripes can also develop {113} facets, which breaks the two-facet assumption; for the slow {113} rate chosen above, that moved the top width by $15$ nm. By contrast, a shortage of gas that lowers both rates by the same factor changes the growth time and leaves $\rho$, and so $T^*$, as they were.

## Answer

The top width is constant when $R_s=R_t\cos\theta$, which for the given rates happens at $T^*\approx814$ K. As long as the top is bounded directly by the {111} facets and no material passes between facets, hotter growth widens the top and colder growth narrows it; if a {113} facet forms at the edge, its rate, not $R_s$, sets the top width. At the $1008$ K of the tempting solution $\rho=1$, and equation (4) gives a top that widens by $2(1-0.57735)/0.8165=1.04$ nm for every nanometre of height. The $60$ nm stripe would end with a top about $62$ nm too wide.

## Calculated quantities

```
Facet angle: 54.7356 deg
cos(theta): 0.57735   sin(theta): 0.81650   cot(theta): 0.70711
Boltzmann constant: 8.617333e-05 eV/K
Prefactor ratio: 10   extra side barrier: 0.20 eV
ln(r/cos(theta)): 2.8519
Balance temperature, formula: 813.81 K
Balance temperature, root of plane motion: 813.81 K
Balance temperature in Celsius: 540.7 C
Balance temperature with angle 54.7 deg: 814.06 K
kT at balance: 0.07013 eV
Top barrier: 2.0 eV   top prefactor: 5.0e+12 nm/min
Opening: 200 nm   grown height: 60 nm
Top rate at balance: 2.058 nm/min
Side rate at balance: 1.188 nm/min
Vertical rise rate of side plane: 2.058 nm/min
Growth time at balance: 29.2 min
Spread over mask, each side: 42.4 nm
Base width at end: 284.9 nm
Top width at end: 200.0 nm
T = 774 K: top rate 0.475 nm/min, rho 0.4986, top width 188.42 nm
T = 794 K: top rate 1.010 nm/min, rho 0.5377, top width 194.17 nm
T = 814 K: top rate 2.071 nm/min, rho 0.5777, top width 200.06 nm
T = 834 K: top rate 4.104 nm/min, rho 0.6186, top width 206.06 nm
T = 854 K: top rate 7.874 nm/min, rho 0.6603, top width 212.19 nm
Moving-surface width at 773.8 K: 188.4 nm (formula 188.4 nm)
Moving-surface width at 813.8 K: 200.0 nm (formula 200.0 nm)
Moving-surface width at 853.8 K: 212.0 nm (formula 212.1 nm)
Width change per nm height and per K: 0.00496 1/K
Width change for +10 K: +2.99 nm
Width change for -10 K: -2.96 nm
Height at which top closes at 774 K: 1037 nm
Time to close at 774 K: 36.4 h
Balance shift for +0.01 eV in Delta: +40.7 K
Balance shift for +10% in prefactor ratio: -26.3 K
Angle of {113} to top: 25.24 deg
{113} absent if its rate exceeds: 0.9045 of top rate
Top width with {113} rate 0.95 of top: 200.0 nm
Top width with {113} rate 0.85 of top: 184.8 nm (formula 184.7 nm)
Side deposit moved to top: 5 %
Top width with this migration: 194.90 nm
```
